# Coupled-cluster second derivatives and nuclear shieldings with gauge-including orbitals, part 1

(Sections cited here and not found follow in the second part.)

## Part I. Second derivatives of the coupled-cluster energy

### A two-level system

Take two states \(|0\rangle\), \(|1\rangle\) and a Hamiltonian matrix \(H(x,y)=H+xU+yV\) with two perturbation strengths. The only excitation operator is \(\tau=|1\rangle\langle 0|\), so \(T=t\tau\) and \(T^2=0\). Then \(e^{T}|0\rangle=|0\rangle+t|1\rangle\), and \(H\) turns this into \((H_{00}+H_{01}t)|0\rangle+(H_{10}+H_{11}t)|1\rangle\). The operator \(e^{-T}\) leaves \(|1\rangle\) alone and sends \(|0\rangle\) to \(|0\rangle-t|1\rangle\). The components on \(|0\rangle\) and \(|1\rangle\) are the energy and the amplitude residual:

\[ E[H]=H_{00}+H_{01}t,\qquad R[H]=H_{10}+(H_{11}-H_{00})t-H_{01}t^2 . \tag{1} \]

Both are linear in the matrix \(H\), which the square brackets record. The amplitude is fixed by \(R=0\) and \(E\) is not stationary in \(t\), since \(\partial E/\partial t=H_{01}\). The Lagrangian \(\mathcal L=E+\lambda R\) equals \(E\) wherever \(R=0\), and it becomes stationary in \(t\) when \(\lambda\) obeys

\[ \mathcal L_t[H]=H_{01}+\lambda J=0,\qquad J=\partial R/\partial t=H_{11}-H_{00}-2H_{01}t . \tag{2} \]

With both conditions holding at every \((x,y)\), the first derivative has only the explicit part, \(dE/dx=E[U]+\lambda R[U]\). Differentiating this with respect to \(y\), where \(t\) and \(\lambda\) change at the rates \(t^y\) and \(\lambda^y\), gives

\[ E^{xy}=\mathcal L_t[U]\,t^y+\lambda^y R[U]. \tag{3} \]

This is the asymmetric form: \(x\) enters only through the matrix \(U\), and \(y\) through two responses. The responses follow from differentiating \(R=0\) and (2), with \(\mathcal L_{tt}=-2\lambda H_{01}\):

\[ R[U]+Jt^x=0,\qquad \mathcal L_t[V]+\mathcal L_{tt}t^y+\lambda^yJ=0 . \tag{4} \]

The first equation gives \(R[U]=-Jt^x\), so \(\lambda^yR[U]=-\lambda^yJ\,t^x\), and the second replaces \(-\lambda^yJ\) by \(\mathcal L_t[V]+\mathcal L_{tt}t^y\). Hence

\[ E^{xy}=\mathcal L_t[U]\,t^y+\mathcal L_t[V]\,t^x+\mathcal L_{tt}\,t^xt^y , \tag{5} \]

the symmetric form, which contains amplitude responses to both perturbations and no multiplier response. When \(H\) is diagonal with gap \(\Delta=H_{11}-H_{00}\), one has \(t=\lambda=0\), \(J=\Delta\), \(t^y=-V_{10}/\Delta\), \(t^x=-U_{10}/\Delta\) and \(\lambda^y=-V_{01}/\Delta\). Both (3) and (5) then give \(-(U_{01}V_{10}+V_{01}U_{10})/\Delta\), the mixed term of second-order perturbation theory. In this limit \(t^y\) is the response of the ket and \(\lambda^y\) that of the bra, and for Hermitian \(V\) they are complex conjugates. Away from it they are no longer conjugates. In this exact two-level model with Hermitian \(H\), the bra \((\langle0|+\lambda\langle1|)e^{-T}=(1-\lambda t)\langle0|+\lambda\langle1|\) is the conjugate of the ket divided by \(1+|t|^2\), so \(\lambda=t^*/(1+|t|^2)\) still follows from \(t\). In truncated coupled cluster the bra is not the conjugate of the ket, and the two responses are obtained from separate equations.

### The general Lagrangian

Let \(p\) be a vector of parameters fixed by equations \(R(p;x,y)=0\), equal in number to the parameters, and let \(z\) be a row vector of multipliers. Subscripts denote partial derivatives, and superscripts denote total derivatives along the solution, at \(x=y=0\). All functions are taken to be holomorphic in \(p\), with no complex conjugates of parameters, so that ordinary differentiation applies even when the perturbation is complex. Define

\[ \mathcal L=E+z\cdot R,\qquad \mathcal L_z=R=0,\qquad \mathcal L_p=E_p+zR_p=0 . \tag{6} \]

If the Jacobian \(R_p\) is nonsingular at the unperturbed solution, the implicit function theorem gives a unique smooth \(p(x,y)\) nearby, and the last equation of (6) gives a unique \(z(x,y)\). By the chain rule and (6),

\[ \frac{dE}{dx}=\mathcal L_x+\mathcal L_p\,p^x+z^x\cdot\mathcal L_z=\mathcal L_x . \tag{7} \]

Equation (7) holds at every point near the origin, so it may be differentiated with respect to \(y\). Since \(\mathcal L_{xz}=R_x\),

\[ E^{xy}=\mathcal L_{xy}+\mathcal L_{xp}\,p^y+z^y\cdot R_x . \tag{8} \]

Differentiating \(R=0\) with respect to \(x\), and \(\mathcal L_p=0\) with respect to \(y\), gives

\[ R_x+R_p\,p^x=0,\qquad \mathcal L_{py}+\mathcal L_{pp}\,p^y+z^yR_p=0 . \tag{9} \]

The same matrix \(R_p\) acts to the right on \(p^x\) and to the left on \(z^y\). Therefore

\[ z^y\cdot R_x=-z^yR_p\,p^x=\left(\mathcal L_{py}+\mathcal L_{pp}\,p^y\right)\cdot p^x , \tag{10} \]

and insertion in (8) yields

\[ E^{xy}=\mathcal L_{xy}+\mathcal L_{xp}\,p^y+\mathcal L_{yp}\,p^x+p^x\mathcal L_{pp}\,p^y . \tag{11} \]

Equation (11) is the second-order case of the \(2n+1\) rule for parameters and the \(2n+2\) rule for multipliers: parameters through first order and multipliers at zeroth order suffice. Equation (8) gives up the second rule in exchange for removing \(p^x\). The two are one quantity, \(-(\mathcal L_{py}+\mathcal L_{pp}p^y)R_p^{-1}R_x\), with the inverse applied to the left vector in (8) and to the right vector in (11).

### Coupled cluster at fixed orbitals

Let \(|0\rangle\) be a closed-shell determinant and \(\tau_\mu\) the excitation operators of the chosen truncation, with \(T=\sum_\mu t_\mu\tau_\mu\). They commute with one another, because each contains only creators of virtual and annihilators of occupied spin orbitals, in pairs. The projection states satisfy \(\langle\mu|\tau_\nu|0\rangle=\delta_{\mu\nu}\). For any operator \(A\) write \(\bar A=e^{-T}Ae^{T}\), with the unperturbed \(T\) unless stated. With \(\langle 0|\Lambda=\sum_\mu\lambda_\mu\langle\mu|\) and \(\langle L|=\langle0|(1+\Lambda)\),

\[ \mathcal L_{\rm CC}=\langle0|\bar H|0\rangle+\sum_\mu\lambda_\mu\langle\mu|\bar H|0\rangle=\langle L|\bar H|0\rangle . \tag{12} \]

Because \(\tau_\nu\) commutes with \(T\), \(\partial e^{\pm T}/\partial t_\nu=\pm\tau_\nu e^{\pm T}\), and so \(\partial\bar A/\partial t_\nu=-\tau_\nu\bar A+\bar A\tau_\nu=[\bar A,\tau_\nu]\). The Jacobian and the multiplier equation are

\[ J_{\mu\nu}=\langle\mu|[\bar H,\tau_\nu]|0\rangle,\qquad \langle L|[\bar H,\tau_\nu]|0\rangle=0 , \tag{13} \]

the second being \(\sum_\mu\lambda_\mu J_{\mu\nu}=-\langle0|[\bar H,\tau_\nu]|0\rangle\). Let \(H^x\), \(H^y\), \(H^{xy}\) be the derivatives of the Hamiltonian in a fixed orbital basis, and \(T^y=\sum_\nu t^y_\nu\tau_\nu\). The pieces of (8) and (11) are \(\mathcal L_{xy}=\langle L|\bar H^{xy}|0\rangle\), \(\mathcal L_{xp}p^y=\langle L|[\bar H^x,T^y]|0\rangle\), \((R_x)_\mu=\langle\mu|\bar H^x|0\rangle\), and \(p^x\mathcal L_{pp}p^y=\langle L|[[\bar H,T^x],T^y]|0\rangle\). The last expression is symmetric in \(x\) and \(y\) by the Jacobi identity, since \([T^x,T^y]=0\). Thus

\[ E^{xy}=\langle L|\bar H^{xy}+[\bar H^x,T^y]|0\rangle+\langle0|\Lambda^y\bar H^x|0\rangle , \tag{14} \]

\[ E^{xy}=\langle L|\bar H^{xy}+[\bar H^x,T^y]+[\bar H^y,T^x]+[[\bar H,T^x],T^y]|0\rangle . \tag{15} \]

These hold when the orbitals are not allowed to respond. A derivative of the energy as it would be computed at finite perturbation, Hartree–Fock step included, needs the orbital response as well.

### Orbital rotations as parameters

In an orthonormal orbital basis, with \(E_{pq}=\sum_\sigma a^\dagger_{p\sigma}a_{q\sigma}\),

\[ H=\sum_{pq}h_{pq}E_{pq}+\tfrac12\sum_{pqrs}g_{pqrs}\sum_{\sigma\tau}a^\dagger_{p\sigma}a^\dagger_{r\tau}a_{s\tau}a_{q\sigma},\qquad g_{pqrs}=g_{rspq}, \tag{16} \]

where \(g_{pqrs}=(pq|rs)\) has \(p\) and \(r\) complex conjugated. Indices \(i,j,k\) are occupied and \(a,b\) virtual. An orbital rotation is written as \(H\to e^{-K}He^{K}\) with \(K=\sum\kappa_{pq}E_{pq}\), keeping \(|0\rangle\) and the \(\tau_\mu\) fixed. The anticommutation rules give \([a^\dagger_ra_s,a^\dagger_p]=\delta_{sp}a^\dagger_r\) and \([a^\dagger_ra_s,a_q]=-\delta_{rq}a_s\), so \([a^\dagger_p,K]=-\sum_r\kappa_{rp}a^\dagger_r\) and \([a_q,K]=\sum_s\kappa_{qs}a_s\) for each spin. A commutator acts on a product factor by factor, so \([H,K]\) has the form (16) with integrals

\[ h'=h\kappa-\kappa h,\qquad g'_{pqrs}=\sum_t\left(g_{ptrs}\kappa_{tq}-\kappa_{pt}g_{tqrs}+g_{pqrt}\kappa_{ts}-\kappa_{rt}g_{pqts}\right). \tag{17} \]

Define the Fock matrix as a linear functional of the operator,

\[ f_{pq}[H]=h_{pq}+\sum_k\left(2g_{pqkk}-g_{pkkq}\right). \tag{18} \]

Its occupied–virtual elements are the orbital gradient of \(\langle0|H|0\rangle=2\sum_jh_{jj}+\sum_{jk}(2g_{jjkk}-g_{jkkj})\). To see this, put \(\kappa_{pq}=\delta_{pa}\delta_{qi}\) in (17). Terms with \(\kappa\) on the left vanish, because their first index is occupied and cannot equal \(a\). The others replace an annihilator index \(i\) by \(a\): \(\sum_jh'_{jj}=h_{ia}\), \(\sum_{jk}g'_{jjkk}=\sum_kg_{iakk}+\sum_jg_{jjia}=2\sum_kg_{iakk}\), and \(\sum_{jk}g'_{jkkj}=\sum_jg_{jaij}+\sum_kg_{ikka}=2\sum_kg_{ikka}\), using the symmetry in (16). The sum is \(\langle0|[H,E_{ai}]|0\rangle=2f_{ia}\). The same steps with the creator indices give \(\langle0|[H,E_{ia}]|0\rangle=-2f_{ai}\). The Brillouin conditions are \(f_{ia}=f_{ai}=0\).

Three points fix the parameter set. First, only occupied–virtual rotations are needed. A rotation within the occupied or within the virtual space multiplies \(|0\rangle\) by a number and maps the excitation operators of each rank onto combinations of the same rank, so it carries a solution of the amplitude equations into a solution with the same energy. This holds when all electrons are correlated and each included rank is complete, as in CCSD. A frozen core, or a correction defined through canonical orbital energies such as CCSD(T), needs further conditions and multipliers, and is not covered here. Second, \(\kappa_{ai}\) and \(\kappa_{ia}\) are treated as independent complex variables, with both \(f_{ai}=0\) and \(f_{ia}=0\) imposed, which keeps \(\mathcal L\) holomorphic. Third, this enlarged problem still yields the Hartree–Fock orbitals. For Hermitian \(H(x,y)\) the restricted Hartree–Fock solution corresponds to an anti-Hermitian \(\kappa\), it satisfies both sets of conditions, and the solution is locally unique if the orbital Jacobian is nonsingular.

With \(p=(t,\kappa)\), \(z=(\lambda,\zeta)\), and \(\zeta\) a matrix with only \(ai\) and \(ia\) elements,

\[ \mathcal L=\ell\left[e^{-K}H(x,y)e^{K}\right],\qquad \ell[A]=\langle L|\bar A|0\rangle+\sum_{pq}\zeta_{pq}f_{pq}[A]. \tag{19} \]

The functional \(\ell\) is linear in its operator. Its first term will be called \(\ell_{\rm CC}[A]\). The unperturbed orbitals are Hartree–Fock orbitals, so \(K=0\) at the origin, and derivatives there come from

\[ e^{-K}He^{K}=H+[H,K]+\tfrac12[[H,K],K]+\dots \tag{20} \]

Let \(m,n\) label the index pairs \(ai\) and \(ia\). The orbital Jacobian and the condition \(\partial\mathcal L/\partial\kappa_m=\ell[[H,E_m]]=0\) are

\[ A_{nm}=f_n\big[[H,E_m]\big],\qquad \sum_n\zeta_nA_{nm}=-\ell_{\rm CC}\big[[H,E_m]\big], \tag{21} \]

which is the Z-vector equation. The first derivative (7) is \(dE/dx=\ell[H^x]\).

### Response equations

The Brillouin conditions do not depend on \(t\), and \(\partial\mathcal L/\partial t\) does not contain \(\zeta\). The system (9) is therefore block triangular and is solved in the order \(\kappa^y,t^y,\lambda^y,\zeta^y\). The total first-order change of the rotated Hamiltonian is, by (20),

\[ H^{(y)}=H^y+[H,K^y]. \tag{22} \]

The condition \(f_n[H^{(y)}]=0\), with (21), is the coupled-perturbed Hartree–Fock equation. The total change of \(\bar H\) is \(\bar H^{(y)}+[\bar H,T^y]\), and projecting it on \(\langle\mu|\) gives the amplitude equation:

\[ \sum_mA_{nm}\kappa^y_m=-f_n[H^y],\qquad \sum_\nu J_{\mu\nu}t^y_\nu=-\langle\mu|\bar H^{(y)}|0\rangle . \tag{23} \]

Differentiating the second equation of (13), where \(\langle L|\) changes by \(\langle0|\Lambda^y\), gives

\[ \sum_\mu\lambda^y_\mu J_{\mu\nu}=-\langle L|\big[\bar H^{(y)}+[\bar H,T^y],\tau_\nu\big]|0\rangle . \tag{24} \]

For \(\zeta^y\) the mixed derivative of (20) is needed. Setting \(K=yK^y+\epsilon E_m\) and \(H\to H+yH^y\), the coefficient of \(y\epsilon\) is \([H^y,E_m]+\tfrac12([[H,K^y],E_m]+[[H,E_m],K^y])\). The functional itself changes through \(T\), \(\Lambda\) and \(\zeta\). Define

\[ \ell^y_{\rm CC}[A]=\langle L|[\bar A,T^y]|0\rangle+\langle0|\Lambda^y\bar A|0\rangle,\qquad \ell^y[A]=\ell^y_{\rm CC}[A]+\sum_n\zeta^y_nf_n[A]. \tag{25} \]

The derivative of \(\partial\mathcal L/\partial\kappa_m=0\) is then

\[ \sum_n\zeta^y_nA_{nm}=-\ell\Big[[H^y,E_m]+\tfrac12\big([[H,K^y],E_m]+[[H,E_m],K^y]\big)\Big]-\ell^y_{\rm CC}\big[[H,E_m]\big]. \tag{26} \]

### The two relaxed formulas

For the asymmetric form, \(\mathcal L_x=\ell[e^{-K}H^x(y)e^{K}]\) is differentiated with respect to \(y\). The operator changes by \(H^{xy}+[H^x,K^y]\) and the functional by \(\ell^y\):

\[ E^{xy}=\ell\big[H^{xy}+[H^x,K^y]\big]+\langle L|[\bar H^x,T^y]|0\rangle+\langle0|\Lambda^y\bar H^x|0\rangle+\sum_n\zeta^y_nf_n[H^x]. \tag{27} \]

The operator \(H^x\) here is the bare derivative, with no \(K^x\). The orbital response to \(x\) has been traded for \(\zeta^y\), just as \(T^x\) has been traded for \(\Lambda^y\). The statement that the asymmetric form needs perturbed \(T\) and \(\Lambda\) for one perturbation only is thus complete at fixed orbitals; with relaxed orbitals it needs \(\kappa^y\) and \(\zeta^y\) as well, again for \(y\) only.

For the symmetric form the terms of (11) are sorted by the number of perturbed amplitudes. The terms with none are \(\mathcal L_{xy}+\mathcal L_{x\kappa}\kappa^y+\mathcal L_{y\kappa}\kappa^x+\kappa^x\mathcal L_{\kappa\kappa}\kappa^y\), which by (20) and linearity equal \(\ell[H^{(xy)}]\) with

\[ H^{(xy)}=H^{xy}+[H^x,K^y]+[H^y,K^x]+\tfrac12\big([[H,K^x],K^y]+[[H,K^y],K^x]\big). \tag{28} \]

The terms with \(t^y\) alone are \(\mathcal L_{xt}t^y+\kappa^x\mathcal L_{\kappa t}t^y=\langle L|[\bar H^x+\overline{[H,K^x]},T^y]|0\rangle\), which is \(\langle L|[\bar H^{(x)},T^y]|0\rangle\) by (22); the \(\zeta\) part of \(\ell\) does not depend on \(t\) and drops out. The terms with \(t^x\) alone follow by exchanging \(x\) and \(y\), and the term with both is as in (15):

\[ E^{xy}=\ell\big[H^{(xy)}\big]+\langle L|[\bar H^{(x)},T^y]+[\bar H^{(y)},T^x]+[[\bar H,T^x],T^y]|0\rangle . \tag{29} \]

The amplitude block of the identity (10) can be read directly from (23) and (24). Multiplying (24) by \(t^x_\nu\) and summing gives \(\lambda^yJt^x\) on the left, which by (23) is \(-\langle0|\Lambda^y\bar H^{(x)}|0\rangle\). Hence

\[ \langle0|\Lambda^y\bar H^{(x)}|0\rangle=\langle L|[\bar H^{(y)},T^x]+[[\bar H,T^y],T^x]|0\rangle . \tag{30} \]

It involves the relaxed \(H^{(x)}\), so the \(\Lambda^y\) term of (27) is not by itself equal to the right side of (30). The two differ by \(\langle0|\Lambda^y\overline{[H,K^x]}|0\rangle\).

In the uncorrelated limit \(T=\Lambda=0\) at all perturbation strengths. The right side of (21) is then proportional to \(f_{ia}\) or \(f_{ai}\) and vanishes at all strengths, so \(\zeta=\zeta^y=0\), and (27) reduces to the Hartree–Fock result \(\langle0|H^{xy}+[H^x,K^y]|0\rangle\).

### Counting equations and conditions of validity

Suppose \(x\) runs over \(n_x\) perturbations and \(y\) over \(n_y\) different ones. Both forms share the unperturbed \(t,\lambda,\zeta\). The symmetric form solves the amplitude equation of (23) \(n_x+n_y\) times. The asymmetric form solves (23) and (24) for each \(y\), which is \(2n_y\) linear systems of amplitude dimension, with the matrices \(J\) and \(J^{\rm T}\). The orbital equations are counted the same way. Ignoring point-group symmetry, the asymmetric form has fewer systems when \(n_y<n_x\). If \(x\) and \(y\) run over the same \(n\) perturbations, as for a polarizability or a force-constant matrix, the symmetric form needs \(n\) systems and the asymmetric form \(2n\), and by this count the symmetric form is the cheaper.

The derivation of both formulas assumes that \(J\) and \(A\) are nonsingular. A vanishing eigenvalue of \(J\) is a vanishing coupled-cluster excitation energy. The responses \(t^y,\lambda^y\) diverge as it goes to zero when the perturbation couples the reference state to that excitation. An excitation of a symmetry the perturbation cannot reach, such as a triplet under a spin-free perturbation, leaves them finite. A vanishing eigenvalue of \(A\) means that the orbital Hessian of the restricted Hartree–Fock solution is singular, as at the onset of an instability. When the perturbations couple to the soft rotation, this in general puts a pole into the relaxed derivative of a truncated method even when the correlated state is well separated from others. The pole need not be simple, since \(\kappa^x\) and \(\kappa^y\) each carry the inverse eigenvalue and the symmetric form contains their product. The pole cancels when the correlated energy does not depend on the orbitals, as for CCSD with two electrons, where CCSD is exact. The equality of (27) and (29) also presumes that the response equations are solved exactly. If they are solved only to a residual of order \(\delta\), both expressions as written carry errors of first order in \(\delta\), and these errors need not be equal.

## Part II. Nuclear shieldings with gauge-including orbitals

### Symbols and results taken over

The reference \(|0\rangle\) is a closed-shell restricted Hartree–Fock determinant and all electrons are correlated. \(T\) and \(\Lambda\) are the amplitude and multiplier operators, \(\langle L|=\langle0|(1+\Lambda)\), and \(\bar A=e^{-T}Ae^{T}\). The operator \(K=\sum\kappa_{pq}E_{pq}\) rotates occupied against virtual orbitals, acting on one-electron integrals as \(h\to h\kappa-\kappa h\), equation (17). The matrix \(\zeta\) holds the multipliers of the Brillouin conditions, \(f[A]\) is the Fock functional (18), and \(\ell[A]=\langle L|\bar A|0\rangle+\sum\zeta_{pq}f_{pq}[A]\). The first derivative is \(\ell[H^x]\). The second derivative is given by the asymmetric formula (27), with \(\kappa^y,T^y,\Lambda^y,\zeta^y\) from (23), (24) and (26), or by the symmetric formula (29), with \(\kappa\) and \(T\) responses to both perturbations and \(H^{(y)}=H^y+[H,K^y]\).

This part has derived the asymmetric formula (27) and the symmetric formula (29) for second derivatives of the coupled-cluster energy with relaxed orbitals, together with their response equations and conditions of validity. It remains to apply them to nuclear shieldings with gauge-including orbitals and to test the result numerically on water.
